# Response Kernel of Mutually Polarizable Sites and Elimination of Fast Oscillators: test program

```python
"""Response kernel of mutually polarizable classical sites in TDDFT.

Result under test (atomic units): instantaneous sites add the kernel
    f_env(r, r') = - e(r)^T A^-1 e(r'),    A = 1/alpha - T,
where e(r) collects the fields at all sites of one electron at r, alpha is
the site polarizability and T the dipole field tensor. Sites with inertia
M = 1/(alpha * site_frequency^2) form an enlarged Casida matrix. Eliminating
them gives - e^T (A - omega^2 M)^-1 e, which tends to f_env for fast sites.

Model: two electrons on a line with hard walls at its ends, softened Coulomb
interaction, exact exchange (minus half the Hartree potential for two
electrons in one orbital), no correlation. The closed-shell ground state is
unstable to triplet changes here, so the energies illustrate the algebra and
are not close to the exact excitations of two such electrons.
Densities are electron numbers per grid point, so integrals are plain sums.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10

line_length = 10.0 / ANG
softening = 1.0 / ANG
core_positions = np.array([-1.5, 1.5]) / ANG
sites = np.array([[-1.5, 3.0, 0.0], [1.5, 3.0, 0.0],
                  [0.0, -3.0, 1.0], [3.0, -3.0, 1.0]]) / ANG
alpha = 2.0 / ANG**3
n_sites = len(sites)
n_dip = 3 * n_sites
mixing = 0.1


def charge_field(displacement):
    """Field of a unit positive charge at the given displacement from it."""
    distance = np.linalg.norm(displacement, axis=-1, keepdims=True)
    return displacement / distance**3


def dipole_tensor():
    tensor = np.zeros((n_dip, n_dip))
    for i in range(n_sites):
        for j in range(n_sites):
            if i != j:
                d = sites[i] - sites[j]
                r = np.linalg.norm(d)
                block = 3 * np.outer(d, d) / r**5 - np.eye(3) / r**3
                tensor[3*i:3*i+3, 3*j:3*j+3] = block
    return tensor


tensor = dipole_tensor()
stiffness = np.eye(n_dip) / alpha - tensor
core_field = sum(charge_field(sites - np.array([c, 0.0, 0.0]))
                 for c in core_positions).reshape(n_dip)


def ground_state(n_grid, embedded=True):
    """Self-consistent orbital in a sine-function grid representation.

    A small mixed fraction keeps charge from sloshing along the line. The
    threshold stays well above the roundoff of the diagonalization.
    """
    j = np.arange(1, n_grid + 1)
    x = -line_length / 2 + line_length * j / (n_grid + 1)
    sine = np.sqrt(2 / (n_grid + 1)) * np.sin(
        np.pi * np.outer(j, j) / (n_grid + 1))
    kinetic = (sine * (np.pi * j / line_length)**2 / 2) @ sine
    attraction = -sum(1 / np.sqrt((x - c)**2 + softening**2)
                      for c in core_positions)
    repulsion = 1 / np.sqrt((x[:, None] - x[None, :])**2 + softening**2)
    points = np.stack([x, 0 * x, 0 * x], axis=1)
    fields = -charge_field(sites[:, None, :] - points[None, :, :])
    fields = fields.transpose(0, 2, 1).reshape(n_dip, n_grid)
    h_core = kinetic + np.diag(attraction)
    density = 2 * sine[:, 0]**2
    dipoles = np.zeros(n_dip)
    for _ in range(3000):
        if embedded:
            dipoles = np.linalg.solve(stiffness,
                                      core_field + fields @ density)
        potential = 0.5 * repulsion @ density - fields.T @ dipoles
        energies, orbitals = np.linalg.eigh(h_core + np.diag(potential))
        new_density = 2 * orbitals[:, 0]**2
        change = np.max(np.abs(new_density - density))
        if change < 1e-11:
            break
        density = density + mixing * (new_density - density)
    assert change < 1e-11, f"ground state not converged: {change:.2e}"
    return SimpleNamespace(x=x, points=points, h_core=h_core,
                           repulsion=repulsion, fields=fields,
                           dipoles=dipoles, energies=energies,
                           orbitals=orbitals)


def casida_parts(gs):
    """Casida matrix without site response, and couplings to the sites."""
    gaps = gs.energies[1:] - gs.energies[0]
    rho = gs.orbitals[:, [0]] * gs.orbitals[:, 1:]
    k_hx = rho.T @ (0.5 * gs.repulsion) @ rho
    root = np.sqrt(gaps)
    bare = np.diag(gaps**2) + 4 * root[:, None] * k_hx * root[None, :]
    return SimpleNamespace(gaps=gaps, rho=rho, k_hx=k_hx, root=root,
                           bare=bare, g=rho.T @ gs.fields.T)


def with_kernel(parts, site_matrix):
    """Add the kernel -e^T site_matrix^-1 e; return Casida matrix, K_env."""
    k_env = -parts.g @ np.linalg.solve(site_matrix, parts.g.T)
    root = parts.root
    return parts.bare + 4 * root[:, None] * k_env * root[None, :], k_env


def enlarged_matrix(parts, mass):
    coupling = -2 * parts.root[:, None] * parts.g / np.sqrt(mass)
    return np.block([[parts.bare, coupling],
                     [coupling.T, stiffness / mass]])


def site_mass(frequency):
    return 1 / (alpha * frequency**2)


n_grid = 39
gs = ground_state(n_grid)
parts = casida_parts(gs)
vacuum_parts = casida_parts(ground_state(n_grid, embedded=False))

# Test: dipole fields and potentials from pairs of opposite point charges.
separation = 1e-3
pair_tensor = np.zeros((n_dip, n_dip))
pair_potential = np.zeros((n_dip, n_grid))
for j in range(n_sites):
    for c in range(3):
        half = 0.5 * separation * np.eye(3)[c]
        plus, minus = sites[j] + half, sites[j] - half
        for i in range(n_sites):
            if i != j:
                pair_tensor[3*i:3*i+3, 3*j+c] = (
                    charge_field(sites[i] - plus)
                    - charge_field(sites[i] - minus)) / separation
        pair_potential[3*j+c] = (
            1 / np.linalg.norm(gs.points - plus, axis=1)
            - 1 / np.linalg.norm(gs.points - minus, axis=1)) / separation
assert np.allclose(pair_tensor, tensor, rtol=0,
                   atol=1e-6 * np.max(np.abs(tensor)))
assert np.allclose(pair_potential, gs.fields, rtol=0,
                   atol=1e-6 * np.max(np.abs(gs.fields)))


# Test: kernel as the non-additive induction energy of two electrons, with
# each energy counted from its value without electrons.
def induction_energy(density):
    field = core_field + gs.fields @ density
    mu = np.zeros(n_dip)
    for _ in range(200):
        mu = alpha * (field + pair_tensor @ mu)
    return mu @ mu / (2 * alpha) - mu @ pair_tensor @ mu / 2 - mu @ field


first, second = 12, 24
one, two = np.eye(n_grid)[first], np.eye(n_grid)[second]
kernel_energy = (induction_energy(one + two) - induction_energy(one)
                 - induction_energy(two) + induction_energy(0 * one))
kernel = -gs.fields.T @ np.linalg.solve(stiffness, gs.fields)
assert abs(kernel_energy / kernel[first, second] - 1) < 1e-5


# Test: eigenfrequencies of the linearized nonlinear equations of motion.
def orbital_motion(re, im, mu):
    density = 2 * (re**2 + im**2)
    potential = 0.5 * gs.repulsion @ density - gs.fields.T @ mu
    shift = potential - gs.energies[0]
    return (gs.h_core @ im + shift * im, -(gs.h_core @ re + shift * re),
            core_field + gs.fields @ density)


def motion_with_inertia(state, mass):
    re, im = state[:n_grid], state[n_grid:2*n_grid]
    mu = state[2*n_grid:2*n_grid+n_dip]
    momentum = state[2*n_grid+n_dip:]
    d_re, d_im, field = orbital_motion(re, im, mu)
    return np.concatenate([d_re, d_im, momentum / mass,
                           field - stiffness @ mu])


def motion_instantaneous(state):
    re, im = state[:n_grid], state[n_grid:]
    field = core_field + gs.fields @ (2 * (re**2 + im**2))
    mu = np.linalg.solve(stiffness, field)
    d_re, d_im, _ = orbital_motion(re, im, mu)
    return np.concatenate([d_re, d_im])


def eigenfrequencies(motion, state):
    """Derivatives by complex steps, then positive oscillation frequencies."""
    assert np.max(np.abs(motion(state))) < 1e-9, "state not stationary"
    step = 1e-20
    jacobian = np.column_stack([
        motion(state + 1j * step * unit).imag / step
        for unit in np.eye(len(state))])
    values = np.linalg.eigvals(jacobian).imag
    return np.sort(values[values > 1e-3])


orbital_state = np.concatenate([gs.orbitals[:, 0], np.zeros(n_grid)])
full_state = np.concatenate([orbital_state, gs.dipoles, np.zeros(n_dip)])
test_frequency = 20.0 / EV
mass = site_mass(test_frequency)
moving = eigenfrequencies(lambda s: motion_with_inertia(s, mass), full_state)
enlarged_roots = np.sqrt(np.linalg.eigvalsh(enlarged_matrix(parts, mass)))
assert len(moving) == len(enlarged_roots)
assert np.allclose(moving, enlarged_roots, rtol=1e-7, atol=0)

static_matrix, k_env = with_kernel(parts, stiffness)
static_squares, static_vectors = np.linalg.eigh(static_matrix)
static_roots = np.sqrt(static_squares)
instant = eigenfrequencies(motion_instantaneous, orbital_state)
assert len(instant) == len(static_roots)
assert np.allclose(instant, static_roots, rtol=1e-7, atol=0)

# Test: root of the exactly eliminated, frequency-dependent problem.
site_stiffness_values = np.linalg.eigvalsh(stiffness)
assert site_stiffness_values[0] > 0


def eliminated_condition(omega):
    matrix, _ = with_kernel(parts, stiffness - omega**2 * mass * np.eye(n_dip))
    return np.linalg.eigvalsh(matrix)[0] - omega**2


lowest_mode = np.sqrt(site_stiffness_values[0] / mass)
dynamic_root = brentq(eliminated_condition, 0.01, 0.99 * lowest_mode,
                      xtol=1e-13)
assert abs(dynamic_root / moving[0] - 1) < 1e-7

# Test: at fixed orbitals the kernel raises no root.
bare_roots = np.sqrt(np.linalg.eigvalsh(parts.bare))
assert np.linalg.eigvalsh(k_env)[-1] < 1e-12
assert np.all(static_roots <= bare_roots + 1e-10)

# Test: approach to the static kernel for increasingly fast sites.
omega_static = static_roots[0]
amplitude = static_vectors[:, 0]
following = np.linalg.solve(stiffness,
                            2 * parts.g.T @ (parts.root * amplitude))
scan = []
for frequency_ev in (6.0, 10.0, 20.0, 40.0, 80.0):
    m = site_mass(frequency_ev / EV)
    squares, vectors = np.linalg.eigh(enlarged_matrix(parts, m))
    omega = np.sqrt(squares[0])
    weight = np.sum(vectors[n_grid-1:, 0]**2)
    norm_correction = m * following @ following
    estimate = omega_static * norm_correction / 2
    assert omega <= omega_static + 1e-12
    scan.append((frequency_ev, np.sqrt(site_stiffness_values[0] / m),
                 omega, omega_static - omega, estimate, weight))
assert abs(scan[-1][3] / scan[-1][4] - 1) < 0.03
assert abs(scan[-1][5] * (1 + norm_correction) / norm_correction - 1) < 0.05

# Test: grid convergence of the lowest excitation.
fine_matrix, _ = with_kernel(casida_parts(ground_state(59)), stiffness)
grid_change = abs(np.sqrt(np.linalg.eigvalsh(fine_matrix)[0]) - omega_static)
assert grid_change * EV < 1e-3

# Worked example.
independent_matrix, k_independent = with_kernel(parts, np.eye(n_dip) / alpha)
omega_independent = np.sqrt(np.linalg.eigvalsh(independent_matrix)[0])
omega_vacuum = np.sqrt(np.linalg.eigvalsh(vacuum_parts.bare)[0])
gap = parts.gaps[0]
one_bare = np.sqrt(gap**2 + 4 * gap * parts.k_hx[0, 0])
one_static = np.sqrt(gap**2 + 4 * gap * (parts.k_hx[0, 0] + k_env[0, 0]))
moment = gs.x @ parts.rho[:, 0]
sign = np.sign(moment)
site_fields = (sign * parts.g[0]).reshape(n_sites, 3)
site_dipoles = np.linalg.solve(stiffness, sign * parts.g[0]).reshape(-1, 3)
dressing = np.sqrt(alpha * site_stiffness_values)
feedback = np.linalg.eigvalsh(4 * (parts.k_hx + k_env)
                              / np.outer(parts.root, parts.root))[-1]

print(f"line length {line_length*ANG:.1f} A, softening {softening*ANG:.1f} A")
print("core positions (A):", np.round(core_positions * ANG, 2))
print(f"site polarizability volume {alpha*ANG**3:.2f} A^3")
for i, position in enumerate(sites * ANG):
    print(f"site {i+1} position (A): " + " ".join(f"{v:.2f}" for v in position))
print(f"grid points {n_grid}, transitions {len(parts.gaps)}, "
      f"site modes {n_dip}")
print(f"density feedback s {feedback:.3f}, mixing limit 2/(1+s) "
      f"{2/(1+feedback):.3f}, used {mixing:.2f}")
print(f"dressed/bare site frequency: {dressing[0]:.4f} to {dressing[-1]:.4f}")
print(f"largest ground-state site dipole component "
      f"{np.max(np.abs(gs.dipoles))*ANG:.4f} e A")
print("Lowest singlet excitation (eV)")
print(f"  vacuum                              {omega_vacuum*EV:.4f}")
print(f"  polarized orbitals, no site kernel  {bare_roots[0]*EV:.4f}")
print(f"  kernel, sites independent (T=0)     {omega_independent*EV:.4f}")
print(f"  kernel, mutually induced dipoles    {omega_static*EV:.4f}")
print(f"  the last one in hartree             {omega_static:.6f}")
print(f"  shift by full kernel        {(omega_static-bare_roots[0])*EV:.4f}")
print(f"  change from 39 to 59 grid points    {grid_change*EV:.1e}")
print("First orbital transition")
print(f"  orbital gap {gap*EV:.4f} eV")
print(f"  transition moment of x {abs(moment)*ANG:.4f} A")
print(f"  K_Hx {parts.k_hx[0,0]*EV:.4f} eV")
print(f"  K_env, T=0 {k_independent[0,0]*EV:.5f} eV")
print(f"  K_env, full {k_env[0,0]*EV:.5f} eV")
print(f"  one-transition excitation, no site kernel {one_bare*EV:.4f} eV")
print(f"  one-transition excitation, full kernel {one_static*EV:.4f} eV")
print("Transition field g (V/A) and dipole A^-1 g (e A), x y z")
for i in range(n_sites):
    print(f"  site {i+1} g  " + " ".join(
        f"{v:9.5f}" for v in site_fields[i] * EV / ANG))
    print(f"  site {i+1} mu " + " ".join(
        f"{v:9.5f}" for v in site_dipoles[i] * ANG))
print("Kernel between two electrons on the line")
print(f"  positions {gs.x[first]*ANG:.2f} and {gs.x[second]*ANG:.2f} A")
print(f"  from the formula        {kernel[first,second]*EV:.6f} eV")
print(f"  from induction energies {kernel_energy*EV:.6f} eV")
print("Sites with inertia, energies in eV; err = static - exact root")
print("  bare  lowest mode  exact root      err  err estimate  site weight")
for bare_ev, mode, omega, error, estimate, weight in scan:
    print(f"  {bare_ev:4.0f} {mode*EV:12.4f} {omega*EV:11.5f} "
          f"{error*EV:8.5f} {estimate*EV:13.5f} {weight:12.6f}")
print(f"root of eliminated problem, 20 eV sites: {dynamic_root*EV:.6f} eV")
print(f"root of equations of motion, 20 eV sites: {moving[0]*EV:.6f} eV")
print("tests ok")
```

Printed output:

```
line length 10.0 A, softening 1.0 A
core positions (A): [-1.5  1.5]
site polarizability volume 2.00 A^3
site 1 position (A): -1.50 3.00 0.00
site 2 position (A): 1.50 3.00 0.00
site 3 position (A): 0.00 -3.00 1.00
site 4 position (A): 3.00 -3.00 1.00
grid points 39, transitions 38, site modes 12
density feedback s 3.410, mixing limit 2/(1+s) 0.454, used 0.10
dressed/bare site frequency: 0.9172 to 1.0736
largest ground-state site dipole component 0.0151 e A
Lowest singlet excitation (eV)
  vacuum                              3.1131
  polarized orbitals, no site kernel  3.1170
  kernel, sites independent (T=0)     3.0145
  kernel, mutually induced dipoles    3.0089
  the last one in hartree             0.110574
  shift by full kernel        -0.1081
  change from 39 to 59 grid points    2.2e-07
First orbital transition
  orbital gap 1.4609 eV
  transition moment of x 1.5102 A
  K_Hx 1.3483 eV
  K_env, T=0 -0.11144 eV
  K_env, full -0.11723 eV
  one-transition excitation, no site kernel 3.1643 eV
  one-transition excitation, full kernel 3.0542 eV
Transition field g (V/A) and dipole A^-1 g (e A), x y z
  site 1 g    0.27132   0.41240   0.00000
  site 1 mu   0.04341   0.06159   0.00007
  site 2 g    0.27112  -0.41253   0.00000
  site 2 mu   0.04335  -0.06088  -0.00011
  site 3 g    0.42026   0.00013  -0.00004
  site 3 mu   0.05807  -0.00354   0.00119
  site 4 g   -0.01260   0.35267  -0.11756
  site 4 mu   0.00651   0.04810  -0.01619
Kernel between two electrons on the line
  positions -1.75 and 1.25 A
  from the formula        -0.376900 eV
  from induction energies -0.376900 eV
Sites with inertia, energies in eV; err = static - exact root
  bare  lowest mode  exact root      err  err estimate  site weight
     6       5.5030     2.96970  0.03917       0.02944     0.034804
    10       9.1717     2.99721  0.01166       0.01060     0.008554
    20      18.3434     3.00616  0.00271       0.00265     0.001846
    40      36.6868     3.00820  0.00067       0.00066     0.000446
    80      73.3737     3.00871  0.00017       0.00017     0.000110
root of eliminated problem, 20 eV sites: 3.006159 eV
root of equations of motion, 20 eV sites: 3.006159 eV
tests ok
```
